# Separating interface and volume oxide charge with three flat-band voltages: a numerical check

```python
"""Separation of interface and volume charge in a MOS oxide.

Result under test, for oxide thickness t:
    V_FB = phi_ms - q N_i t / eps - q N_b t^2 / (2 eps)
N_i: interface sheet density, N_b: uniform volume density (both signed,
in elementary charges), phi_ms: work-function difference in volts,
eps: oxide permittivity. Three thicknesses give phi_ms, N_i and N_b.
The reference is a nonlinear Poisson solver for oxide plus n-type
semiconductor, searched for zero surface potential.
Internal units: nm, V, elementary charges; s = distance from semiconductor.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical material values for aluminium oxide on n-type InP
TEMP = 300.0
EPS_OX, EPS_SEMI = 9.0, 12.5
MASS_SEMI, MASS_OX = 0.08, 0.2
AFFINITY, GATE_WORK = 4.4, 5.0
BARRIER, BREAKDOWN = 2.3, 8.0       # eV, MV/cm
DONORS = 1e17 / 1e21                # per nm^3
TRAPS = 1e12 / 1e14                 # per nm^2 per eV

# Chosen charges and thicknesses of the exercise
SHEET = 4e12 / 1e14                 # per nm^2
BULK = -3e18 / 1e21                 # per nm^3
THICK = np.array([6.0, 12.0, 20.0])
READ_STEP = 0.01                    # V, rounding of the readings
THICK_ERR = 0.2                     # nm

K = const.e / const.epsilon_0 * 1e9  # q/eps0 in V nm
VT = const.k * TEMP / const.e


def band_density(temp):
    """Effective conduction-band density of states per nm^3."""
    mass = MASS_SEMI * const.m_e
    return 2 * (mass * const.k * temp
                / (2 * np.pi * const.hbar**2))**1.5 * 1e-27


def fermi_depth(temp):
    """Conduction-band edge minus Fermi level in eV, Boltzmann limit."""
    return const.k * temp / const.e * np.log(band_density(temp) / DONORS)


PHI_MS = GATE_WORK - AFFINITY - fermi_depth(TEMP)
DEBYE = np.sqrt(EPS_SEMI * VT / (K * DONORS))
STEP, SEMI_CELLS = 0.1, 3000


def solve_device(gate_v, t, profile, sheet, traps=0.0):
    """Return surface potential and gate charge from Poisson's equation."""
    n_ox = int(round(t / STEP))
    n_all = n_ox + SEMI_CELLS
    link = np.full(n_all, EPS_SEMI / STEP)
    link[:n_ox] = EPS_OX / STEP
    fixed = np.zeros(n_all + 1)
    fixed[:n_ox + 1] = profile(t - STEP * np.arange(n_ox + 1)) * STEP
    fixed[n_ox] = 0.5 * fixed[n_ox] + sheet
    donors = np.zeros(n_all + 1)
    donors[n_ox:] = DONORS * STEP
    donors[n_ox] *= 0.5
    trap = np.zeros(n_all + 1)
    trap[n_ox] = traps
    psi = np.zeros(n_all + 1)
    psi[0] = gate_v - PHI_MS
    band = np.zeros((3, n_all - 1))
    band[0, 1:] = link[1:-1]
    band[2, :-1] = link[1:-1]
    for _ in range(300):
        boltz = np.exp(psi / VT)
        charge = fixed + donors * (1 - boltz) - trap * psi
        flux = link * np.diff(psi)
        residual = flux[1:] - flux[:-1] + K * charge[1:-1]
        slope = K * (donors * boltz / VT + trap)
        band[1] = -(link[1:] + link[:-1]) - slope[1:-1]
        change = solve_banded((1, 1), band, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-9:
            return psi[n_ox], link[0] * (psi[0] - psi[1]) / K
    raise RuntimeError("Poisson iteration did not converge")


def find_flat_band(t, profile, sheet):
    return brentq(lambda v: solve_device(v, t, profile, sheet)[0],
                  -1.5, 1.5, xtol=1e-10)


def extract(t, v):
    """Divided differences: phi_ms, N_i, N_b and the coefficients."""
    m12 = (v[1] - v[0]) / (t[1] - t[0])
    m23 = (v[2] - v[1]) / (t[2] - t[1])
    c = (m23 - m12) / (t[2] - t[0])
    b = m12 - c * (t[0] + t[1])
    a = v[0] - b * t[0] - c * t[0]**2
    return np.array([a, -EPS_OX * b / K, -2 * EPS_OX * c / K]), (m12, m23, b, c)


def uniform(s):
    return BULK + 0 * s


# Quadratic law against the Poisson solver, and exact recovery
v_solver = np.array([find_flat_band(t, uniform, SHEET) for t in THICK])
v_formula = PHI_MS - K / EPS_OX * (SHEET * THICK + BULK * THICK**2 / 2)
assert np.allclose(v_solver, v_formula, atol=1e-6)
found, slopes = extract(THICK, v_solver)
assert np.allclose(found, [PHI_MS, SHEET, BULK], rtol=1e-4)
apparent = -EPS_OX / K * np.diff(v_solver) / np.diff(THICK)
assert np.allclose(apparent, SHEET + BULK * (THICK[1:] + THICK[:-1]) / 2,
                   atol=1e-6)

# Rounded readings and worst-case error bounds
readings = np.round(v_solver / READ_STEP) * READ_STEP
result, (m12, m23, b_fit, c_fit) = extract(THICK, readings)
signs = [np.array(p) for p in product((-1, 1), repeat=3)]
bound_v = np.max([np.abs(extract(THICK, v_solver + p * READ_STEP / 2)[0]
                         - found) for p in signs], axis=0)
bound_t = np.max([np.abs(extract(THICK + p * THICK_ERR, v_solver)[0]
                         - found) for p in signs], axis=0)
assert np.all(np.abs(result - found) <= bound_v * (1 + 1e-6))

# Nonuniform volume charge: triangular average and fourth-thickness check
DECAY = 8.0


def decaying(s):
    return BULK * np.exp(-s / DECAY)


def triangle(s):
    height = 2 / (THICK[2] - THICK[0])
    return height * np.interp(s, THICK, [0, 1, 0])


v_decay = np.array([find_flat_band(t, decaying, SHEET) for t in THICK])
fit_decay, (_, _, b_decay, c_decay) = extract(THICK, v_decay)
average = quad(lambda s: triangle(s) * decaying(s), THICK[0], THICK[2],
               points=[THICK[1]])[0]
assert abs(fit_decay[2] / average - 1) < 1e-3
T_FOURTH = 30.0
predicted = fit_decay[0] + b_decay * T_FOURTH + c_decay * T_FOURTH**2
actual = find_flat_band(T_FOURTH, decaying, SHEET)
assert abs(predicted - actual) > READ_STEP

# Charge confined near the semiconductor is counted as interface charge
LOBE = 3.0


def near_lobe(s):
    return np.where(s < LOBE, 0.005 * (1 + np.cos(np.pi * s / LOBE)), 0.0)


v_lobe = np.array([find_flat_band(t, near_lobe, 0.0) for t in THICK])
fit_lobe = extract(THICK, v_lobe)[0]
lobe_total = quad(near_lobe, 0, LOBE)[0]
lobe_moment = quad(lambda s: s * near_lobe(s), 0, LOBE)[0]
assert abs(fit_lobe[2]) < 1e-5
assert abs(fit_lobe[1] / lobe_total - 1) < 1e-3
assert abs(fit_lobe[0] - PHI_MS - K / EPS_OX * lobe_moment) < 1e-4


# Flat-band capacitance, and its misreading when traps follow the signal
def capacitance(v, t, traps):
    dv = 2e-3
    upper = solve_device(v + dv, t, uniform, SHEET, traps)[1]
    lower = solve_device(v - dv, t, uniform, SHEET, traps)[1]
    return (upper - lower) / (2 * dv)


def semi_field(psi):
    u = psi / VT
    return np.sign(psi) * np.sqrt(2 * K * DONORS * VT / EPS_SEMI
                                  * (np.expm1(u) - u))


def semi_capacitance(psi):
    return DONORS * np.expm1(psi / VT) / semi_field(psi)


c_flat = 1 / (K * THICK / EPS_OX + K * DEBYE / EPS_SEMI)
v_misread = []
for t, v, target in zip(THICK, v_solver, c_flat):
    assert abs(capacitance(v, t, 0.0) / target - 1) < 2e-4
    v_misread.append(brentq(lambda x: capacitance(x, t, TRAPS) - target,
                            v - 0.4, v + 0.05, xtol=1e-9))
v_misread = np.array(v_misread)
fit_misread = extract(THICK, v_misread)[0]
psi_wrong = brentq(lambda p: semi_capacitance(p) + TRAPS
                   - EPS_SEMI / (K * DEBYE), -0.1, -1e-4)
sheet_bias = -EPS_SEMI * semi_field(psi_wrong) / K - TRAPS * psi_wrong
assert abs(fit_misread[0] - PHI_MS - psi_wrong) < 2e-4
assert abs(fit_misread[1] - SHEET - sheet_bias) < 2e-5
assert abs(fit_misread[2] / BULK - 1) < 5e-3

# Sizes of neglected effects
depth = np.linspace(0, THICK[-1], 2001)
field_max = np.max(np.abs(K / EPS_OX * (SHEET + BULK * depth))) * 10
field_sweep = field_max + 10 * 1.0 / THICK[0]


def decay_rate(s):
    psi = -K / EPS_OX * (SHEET * s + BULK * s**2 / 2)
    energy = (BARRIER - psi) * const.e
    return np.sqrt(2 * MASS_OX * const.m_e * energy) / const.hbar * 1e-9


wkb = 2 * quad(decay_rate, 0, THICK[0])[0]
speed = np.sqrt(const.k * TEMP / (2 * np.pi * MASS_SEMI * const.m_e))
leak = const.e * DONORS * 1e27 * speed * np.exp(-wkb) * 1e-4


def fermi_density(eta):
    integral = quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 50)[0]
    return 2 / np.sqrt(np.pi) * integral


ratio = DONORS / band_density(TEMP)
eta_exact = brentq(lambda e: fermi_density(e) - ratio, -8, 3)
degeneracy = VT * (eta_exact - np.log(ratio))
warming = fermi_depth(TEMP + 10) - fermi_depth(TEMP)
micro = const.e * 1e14 * 1e6        # per nm^2 to microcoulomb per cm^2

print(f"Temperature {TEMP:.0f} K; oxide, InP permittivity {EPS_OX}, {EPS_SEMI}")
print(f"Gate work function, InP affinity: {GATE_WORK}, {AFFINITY} eV")
print(f"InP electron mass {MASS_SEMI} m_e; donors {DONORS*1e21:.1e} cm^-3")
print(f"Band edge above Fermi level: {fermi_depth(TEMP):.4f} eV")
print(f"Chosen phi_ms: {PHI_MS:.4f} V")
print(f"Chosen N_i: {SHEET*1e14:.2e} cm^-2")
print(f"Chosen N_b: {BULK*1e21:.2e} cm^-3")
print("Thicknesses:", THICK, "nm")
print("V_FB from Poisson solver:", np.round(v_solver, 4), "V")
print("V_FB readings, rounded:", np.round(readings, 2), "V")
print(f"Pair slopes m12, m23: {m12:.6f}, {m23:.6f} V/nm")
print(f"Quadratic coefficient c: {c_fit:.7f} V/nm^2")
print(f"Linear coefficient b: {b_fit:.6f} V/nm")
print(f"Oxide permittivity eps: {EPS_OX*const.epsilon_0*1e-2:.4e} F/cm")
print(f"Extracted phi_ms: {result[0]:.4f} V")
print(f"Extracted N_i: {result[1]*1e14:.3e} cm^-2")
print(f"Extracted Q_i: {result[1]*micro:.4f} uC/cm^2")
print(f"Extracted N_b: {result[2]*1e21:.3e} cm^-3")
print(f"Extracted rho: {result[2]*const.e*1e21:.4f} C/cm^3")
print(f"Rounding bound, phi_ms: {bound_v[0]*1e3:.1f} mV")
print(f"Rounding bound, N_i: {bound_v[1]*1e14:.2e} cm^-2")
print(f"Rounding bound, N_b: {bound_v[2]*1e21:.2e} cm^-3")
print(f"Assumed thickness error, each sample: {THICK_ERR} nm")
print(f"Thickness bound, phi_ms: {bound_t[0]*1e3:.1f} mV")
print(f"Thickness bound, N_i: {bound_t[1]*1e14:.2e} cm^-2")
print(f"Thickness bound, N_b: {bound_t[2]*1e21:.2e} cm^-3")
print(f"Apparent N_i, thin pair, unrounded: {apparent[0]*1e14:.3e} cm^-2")
print(f"Apparent N_i, thick pair, unrounded: {apparent[1]*1e14:.3e} cm^-2")
print(f"Turning thickness, chosen charges: {-SHEET/BULK:.2f} nm")
print(f"Decaying profile: {BULK*1e21:.1e} cm^-3 at s=0, length {DECAY} nm")
print(f"Its extracted N_b: {fit_decay[2]*1e21:.3e} cm^-3")
print(f"Its extracted N_i: {fit_decay[1]*1e14:.3e} cm^-2")
print(f"Its V_FB at {T_FOURTH:.0f} nm, fit: {predicted:.3f} V")
print(f"Its V_FB at {T_FOURTH:.0f} nm, solver: {actual:.3f} V")
print(f"Debye length: {DEBYE:.2f} nm")
print("Flat-band capacitances:", np.round(c_flat * micro, 4), "uF/cm^2")
print(f"Responding trap density: {TRAPS*1e14:.1e} cm^-2 eV^-1")
print(f"Surface potential at wrong mark: {psi_wrong*1e3:.2f} mV")
print("V_FB errors from traps:",
      np.round((v_misread - v_solver) * 1e3, 1), "mV")
print(f"Trap bias of N_i: {(fit_misread[1]-SHEET)*1e14:.2e} cm^-2")
print(f"Trap bias of N_b: {abs(fit_misread[2]/BULK-1)*100:.2f} percent")
print(f"Largest oxide field at flat band: {field_max:.2f} MV/cm")
print(f"Field bound, 1 V past flat band, 6 nm: {field_sweep:.2f} MV/cm")
print(f"Rough breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"Tunnel barrier {BARRIER} eV, oxide mass {MASS_OX} m_e (rough)")
print(f"WKB exponent, 6 nm: {wkb:.1f} (no unit)")
print(f"Tunnel current estimate, 6 nm: {leak:.1e} A/cm^2")
print(f"Degeneracy shift of Fermi level: {degeneracy*1e3:.2f} mV")
print(f"phi_ms change for 10 K, fixed affinity: {-warming*1e3:.2f} mV")
print("PASS")
```

Printed output:

```
Temperature 300 K; oxide, InP permittivity 9.0, 12.5
Gate work function, InP affinity: 5.0, 4.4 eV
InP electron mass 0.08 m_e; donors 1.0e+17 cm^-3
Band edge above Fermi level: 0.0449 eV
Chosen phi_ms: 0.5551 V
Chosen N_i: 4.00e+12 cm^-2
Chosen N_b: -3.00e+18 cm^-3
Thicknesses: [ 6. 12. 20.] nm
V_FB from Poisson solver: [0.1811 0.0243 0.153 ] V
V_FB readings, rounded: [0.18 0.02 0.15] V
Pair slopes m12, m23: -0.026667, 0.016250 V/nm
Quadratic coefficient c: 0.0030655 V/nm^2
Linear coefficient b: -0.081845 V/nm
Oxide permittivity eps: 7.9688e-13 F/cm
Extracted phi_ms: 0.5607 V
Extracted N_i: 4.071e+12 cm^-2
Extracted Q_i: 0.6522 uC/cm^2
Extracted N_b: -3.049e+18 cm^-3
Extracted rho: -0.4886 C/cm^3
Rounding bound, phi_ms: 30.0 mV
Rounding bound, N_i: 2.69e+11 cm^-2
Rounding bound, N_b: 2.07e+17 cm^-3
Assumed thickness error, each sample: 0.2 nm
Thickness bound, phi_ms: 36.8 mV
Thickness bound, N_i: 2.95e+11 cm^-2
Thickness bound, N_b: 2.25e+17 cm^-3
Apparent N_i, thin pair, unrounded: 1.300e+12 cm^-2
Apparent N_i, thick pair, unrounded: -8.000e+11 cm^-2
Turning thickness, chosen charges: 13.33 nm
Decaying profile: -3.0e+18 cm^-3 at s=0, length 8.0 nm
Its extracted N_b: -6.558e+17 cm^-3
Its extracted N_i: 2.988e+12 cm^-2
Its V_FB at 30 nm, fit: -0.714 V
Its V_FB at 30 nm, solver: -0.787 V
Debye length: 13.36 nm
Flat-band capacitances: [0.5101 0.3686 0.269 ] uF/cm^2
Responding trap density: 1.0e+12 cm^-2 eV^-1
Surface potential at wrong mark: -17.69 mV
V_FB errors from traps: [-29.7 -41.8 -57.8] mV
Trap bias of N_i: 9.98e+10 cm^-2
Trap bias of N_b: 0.00 percent
Largest oxide field at flat band: 0.80 MV/cm
Field bound, 1 V past flat band, 6 nm: 2.47 MV/cm
Rough breakdown field: 8 MV/cm
Tunnel barrier 2.3 eV, oxide mass 0.2 m_e (rough)
WKB exponent, 6 nm: 43.5 (no unit)
Tunnel current estimate, 6 nm: 1.9e-14 A/cm^2
Degeneracy shift of Fermi level: 1.61 mV
phi_ms change for 10 K, fixed affinity: -2.81 mV
PASS
```
